**Thermal and random-field correlations in a Gaussian paraelectric**

For stiffness a, gradient coefficient g and uncorrelated random fields of strength Δ, the structure factor is S(q) = kT/(a+gq²) + Δ/(a+gq²)². With ξ = √(g/a), the correlation functions in three dimensions are kT·exp(−r/ξ)/(4πgr) for the thermal part and Δξ·exp(−r/ξ)/(8πg²) for the static part. The program integrates the Boltzmann weight of a three-site ring over all binary field patterns and asserts that the ring's S agrees with the lattice form of the first formula, for weak and strong fields. It asserts the real-space laws by numerical Fourier inversion, and the static law also by a derivative in a and by an overlap integral. Further assertions cover the first-order quartic shift, the half width of S, the longitudinal branch and the transverse part of the dipolar tail of a single polarization component along its own axis. For rough relaxor parameters the output gives ξ = 1.33 nm and a static term that is 0.63 of the thermal one at q = 0. The static correlation nevertheless becomes the larger one beyond 4.2 nm.

## Check in Python

```python
# Result under test: a scalar Gaussian paraelectric with free-energy density
#   a P^2/2 + g |grad P|^2/2 - h P,   field covariance Delta * delta(r-r'),
# has S(q) = kT/(a+g q^2) + Delta/(a+g q^2)^2 and, with xi = sqrt(g/a),
#   G_thermal(r) = kT exp(-r/xi)/(4 pi g r),
#   G_static(r)  = Delta xi exp(-r/xi)/(8 pi g^2).
# Units: length nm, polarization uC/cm2, field MV/cm. Their energy unit,
# (MV/cm)(uC/cm2) nm^3, equals 1e-21 J = 1 zJ.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq

pi = np.pi


# ---------- Boltzmann integration on a three-site periodic ring ----------
def ring_structure_factor(a, g, kT, b, fields):
    """Total and static S_k, k = 0, 1, 2, by summing the Boltzmann weight."""
    x = np.linspace(-8.0, 8.0, 65)
    P = np.array(np.meshgrid(x, x, x, indexing="ij")).reshape(3, -1)
    energy = (0.5 * a * P**2 + 0.25 * b * P**4
              + 0.5 * g * (P - np.roll(P, 1, axis=0))**2).sum(axis=0)
    total = np.zeros((3, 3))
    static = np.zeros((3, 3))
    for h in fields:
        w = np.exp(-(energy - np.array(h) @ P) / kT)
        w /= w.sum()
        mean = P @ w
        total += (P * w) @ P.T / len(fields)
        static += np.outer(mean, mean) / len(fields)
    site = np.arange(3)
    waves = [np.exp(-2j * pi * k * site / 3) for k in range(3)]
    return [np.array([(v @ c @ v.conj()).real / 3 for v in waves])
            for c in (total, static)]


ra, rg, rT = 1.0, 0.7, 0.5
ring_K = ra + rg * (2 - 2 * np.cos(2 * pi * np.arange(3) / 3))
worst_ring = 0.0
for h0 in (0.8, 2.0):                      # weak and strong fields
    patterns = list(itertools.product((-h0, h0), repeat=3))
    tot, sta = ring_structure_factor(ra, rg, rT, 0.0, patterns)
    predicted = rT / ring_K + h0**2 / ring_K**2
    worst_ring = max(worst_ring, np.max(np.abs(tot / predicted - 1)))
    assert np.allclose(tot, predicted, rtol=1e-6)
    assert np.allclose(sta, h0**2 / ring_K**2, rtol=1e-6)

# Counterexample: equal fields on all sites leave no static part at k != 0
_, sta_corr = ring_structure_factor(ra, rg, rT, 0.0,
                                    [(0.8,) * 3, (-0.8,) * 3])
assert np.max(np.abs(sta_corr[1:])) < 1e-8

# First-order quartic shift of the connected stiffness: 3 b G(0)
patterns = list(itertools.product((-0.8, 0.8), repeat=3))
t0, s0 = ring_structure_factor(ra, rg, rT, 0.0, patterns)
b_small = 1e-4
t1, s1 = ring_structure_factor(ra, rg, rT, b_small, patterns)
slope = ((t1 - s1) - (t0 - s0)) / b_small
slope_predicted = -rT * 3 * t0.mean() / ring_K**2
assert np.allclose(slope, slope_predicted, rtol=1e-2)

# ---------- Example: rough relaxor parameters ----------
temperature = 650.0        # K
susceptibility = 1000.0    # soft-mode part, dimensionless
g = 0.02                   # (MV/cm) nm^2 / (uC/cm2)
cell = 0.4                 # nm
h_rms = 1.0                # MV/cm, per cell
b = 1e-5                   # (MV/cm) / (uC/cm2)^3
eps_background = 6.0
mode_meV = 10.0
kT = sc.k * temperature / 1e-21
unit_stiffness = 1e-10     # V m/C expressed in (MV/cm)/(uC/cm2)
a = unit_stiffness / (sc.epsilon_0 * susceptibility)
Delta = h_rms**2 * cell**3
xi = np.sqrt(g / a)
R = Delta / (a * kT)


def S_thermal(q):
    return kT / (a + g * q * q)


def S_static(q):
    return Delta / (a + g * q * q)**2


def G_thermal(r):
    return kT * np.exp(-r / xi) / (4 * pi * g * r)


def G_static(r):
    return Delta * xi * np.exp(-r / xi) / (8 * pi * g**2)


def invert(S, r):
    """Three-dimensional inverse Fourier transform of an isotropic S(q)."""
    val = quad(lambda q: q * S(q), 0, np.inf, weight="sin", wvar=r,
               epsabs=1e-8, limlst=200, limit=200)[0]
    return val / (2 * pi**2 * r)


distances = (1.0, 2.0, 4.0, 8.0)
for r in distances:
    assert abs(invert(S_thermal, r) / G_thermal(r) - 1) < 1e-5
    assert abs(invert(S_static, r) / G_static(r) - 1) < 1e-5
variance_static = quad(lambda q: q * q * S_static(q) / (2 * pi**2),
                       0, np.inf)[0]
assert abs(variance_static / G_static(0.0) - 1) < 1e-6


# Static law from the derivative of the Yukawa response with respect to a
def yukawa(r, stiffness):
    return np.exp(-r * np.sqrt(stiffness / g)) / (4 * pi * g * r)


step = 1e-4 * a
for r in distances:
    deriv = (yukawa(r, a + step) - yukawa(r, a - step)) / (2 * step)
    assert abs(-Delta * deriv / G_static(r) - 1) < 1e-5

# Static law from the overlap of two responses to one point source;
# s1 and s2 are the distances from the source to the two observation points
r_test = 2.0


def overlap_integrand(s2, s1):
    return s1 * yukawa(s1, a) * s2 * yukawa(s2, a)


overlap = sum(dblquad(overlap_integrand, lo, hi,
                      lambda s: abs(r_test - s), lambda s: r_test + s)[0]
              for lo, hi in ((1e-12, r_test), (r_test, 30 * xi)))
overlap *= 2 * pi * Delta / r_test
assert abs(overlap / G_static(r_test) - 1) < 1e-5

# Equal real-space parts, and half width of the total structure factor
r_equal = 2 * xi / R
assert abs(invert(S_thermal, r_equal) / invert(S_static, r_equal) - 1) < 1e-5
S0 = S_thermal(0.0) + S_static(0.0)
half_width = brentq(lambda q: S_thermal(q) + S_static(q) - S0 / 2,
                    0, 5 / xi, xtol=1e-13)
y = (1 + np.sqrt(1 + 2 * R * (1 + R))) / (1 + R)
assert abs(half_width * xi / np.sqrt(y - 1) - 1) < 1e-8
assert R < 1 and 1 / half_width > xi

# ---------- Neglected effects ----------
# Vector polarization: longitudinal modes have the extra stiffness D
D = unit_stiffness / (sc.epsilon_0 * eps_background)
xi_long = np.sqrt(g / (a + D))
q_vec = np.array([0.3, -0.5, 0.8])
q2 = q_vec @ q_vec
K_inv = np.linalg.inv((a + g * q2) * np.eye(3)
                      + D * np.outer(q_vec, q_vec) / q2)
trace = np.trace(kT * K_inv + Delta * K_inv @ K_inv)
K_long = a + D + g * q2
branches = (2 * (S_thermal(q2**0.5) + S_static(q2**0.5))
            + kT / K_long + Delta / K_long**2)
assert abs(trace / branches - 1) < 1e-10


# One Cartesian component along its own axis, transverse branches only
def component_correlation(r):
    def S(q):
        return S_thermal(q) + S_static(q)
    i_sin = quad(lambda q: S(q) * r * np.sinc(q * r / pi), 0, 60,
                 limit=3000)[0]
    i_cos = quad(S, 0, np.inf, weight="cos", wvar=r, epsabs=1e-8,
                 limlst=200, limit=200)[0]
    return (i_sin / r**3 - i_cos / r**2) / pi**2


r_far = 12 * xi
assert abs(component_correlation(r_far) * 2 * pi * r_far**3 / S0 - 1) < 1e-2
r_tail = 5 * xi
component_tail = component_correlation(r_tail)
scalar_tail = G_thermal(r_tail) + G_static(r_tail)

# Lattice cutoff: a sphere holding one mode per cell
q_max = (6 * pi**2)**(1 / 3) / cell
variance_thermal = quad(lambda q: q * q * S_thermal(q) / (2 * pi**2),
                        0, q_max)[0]
shift_static = 3 * b * variance_static / a
shift_thermal = 3 * b * variance_thermal / a

# Fields constant within each cell instead of point-uncorrelated
nodes, weights = np.polynomial.legendre.leggauss(24)
u, wu = (nodes + 1) / 2, weights / 2
wt = wu * 2 * (1 - u)
U = np.meshgrid(u, u, u, indexing="ij")
separation = cell * np.sqrt(U[0]**2 + U[1]**2 + U[2]**2)
cell_factor = np.einsum("i,j,k,ijk", wt, wt, wt, np.exp(-separation / xi))
rng = np.random.default_rng(1)
pairs = cell * (rng.random((200000, 3)) - rng.random((200000, 3)))
sampled = np.exp(-np.linalg.norm(pairs, axis=1) / xi).mean()
assert abs(cell_factor / sampled - 1) < 2e-3

# Quantum oscillator variance relative to the classical value
x_half = mode_meV * 1e-3 * sc.e / (2 * sc.k * temperature)
quantum_excess = x_half / np.tanh(x_half) - 1

# ---------- Output ----------
print(f"ring test, largest relative error of S_k: {worst_ring:.1e}")
print(f"temperature: {temperature:.0f} K")
print(f"soft-mode susceptibility: {susceptibility:.0f}")
print(f"thermal energy kT: {kT:.3f} zJ")
print(f"stiffness a: {a:.5f} (MV/cm)/(uC/cm2)")
print(f"gradient coefficient g: {g:.3f} (MV/cm) nm^2/(uC/cm2)")
print(f"cell edge: {cell:.2f} nm")
print(f"rms random field per cell: {h_rms:.2f} MV/cm")
print(f"field strength Delta: {Delta:.4f} (MV/cm)^2 nm^3")
print(f"correlation length xi: {xi:.3f} nm")
print(f"ratio R of static to thermal S at q=0: {R:.3f}")
for q in (0.0, 0.5, 1.0, 2.0):
    print(f"q = {q:.1f} 1/nm: S thermal {S_thermal(q):.2f}, "
          f"static {S_static(q):.2f} (uC/cm2)^2 nm^3")
for r in distances:
    print(f"r = {r:.1f} nm: G thermal {G_thermal(r):.4f}, "
          f"static {G_static(r):.4f} (uC/cm2)^2")
print(f"distance of equal thermal and static G: {r_equal:.3f} nm")
print(f"half width of total S: {half_width:.4f} 1/nm")
print(f"apparent length 1/(half width): {1 / half_width:.3f} nm")
print(f"static variance G_static(0): {variance_static:.3f} (uC/cm2)^2")
print(f"frozen rms polarization: {np.sqrt(variance_static):.3f} uC/cm2")
print("Neglected effects:")
print(f"assumed quartic coefficient b: {b:.1e} (MV/cm)/(uC/cm2)^3")
print(f"quartic shift of a from random fields: {100*shift_static:.2f} %")
print(f"lattice cutoff wave number: {q_max:.2f} 1/nm")
print(f"thermal rms polarization with cutoff: "
      f"{np.sqrt(variance_thermal):.2f} uC/cm2")
print(f"quartic thermal shift, absorbed in a: {100*shift_thermal:.1f} %")
print(f"assumed background permittivity: {eps_background:.1f}")
print(f"longitudinal extra stiffness over a: {D / a:.1f}")
print(f"longitudinal correlation length: {xi_long:.4f} nm")
print(f"longitudinal/transverse thermal S at q=0: {a / (a + D):.5f}")
print(f"longitudinal/transverse static G at r=0, no cutoff: {xi_long / xi:.4f}")
print(f"tail comparison distance 5 xi: {r_tail:.3f} nm")
print(f"scalar G there: {scalar_tail:.4f} (uC/cm2)^2")
print(f"one-component on-axis G there, transverse part: {component_tail:.4f} (uC/cm2)^2")
print(f"static variance factor for finite cells: {cell_factor:.4f}")
print(f"assumed soft-mode energy: {mode_meV:.1f} meV")
print(f"quantum excess, zone-centre mode only: {100*quantum_excess:.3f} %")
print("all assertions hold")
```

Output:

```
ring test, largest relative error of S_k: 5.6e-16
temperature: 650 K
soft-mode susceptibility: 1000
thermal energy kT: 8.974 zJ
stiffness a: 0.01129 (MV/cm)/(uC/cm2)
gradient coefficient g: 0.020 (MV/cm) nm^2/(uC/cm2)
cell edge: 0.40 nm
rms random field per cell: 1.00 MV/cm
field strength Delta: 0.0640 (MV/cm)^2 nm^3
correlation length xi: 1.331 nm
ratio R of static to thermal S at q=0: 0.631
q = 0.0 1/nm: S thermal 794.59, static 501.74 (uC/cm2)^2 nm^3
q = 0.5 1/nm: S thermal 550.77, static 241.06 (uC/cm2)^2 nm^3
q = 1.0 1/nm: S thermal 286.77, static 65.35 (uC/cm2)^2 nm^3
q = 2.0 1/nm: S thermal 98.30, static 7.68 (uC/cm2)^2 nm^3
r = 1.0 nm: G thermal 16.8422, static 3.9959 (uC/cm2)^2
r = 2.0 nm: G thermal 3.9720, static 1.8847 (uC/cm2)^2
r = 4.0 nm: G thermal 0.4418, static 0.4193 (uC/cm2)^2
r = 8.0 nm: G thermal 0.0109, static 0.0208 (uC/cm2)^2
distance of equal thermal and static G: 4.215 nm
half width of total S: 0.6221 1/nm
apparent length 1/(half width): 1.608 nm
static variance G_static(0): 8.472 (uC/cm2)^2
frozen rms polarization: 2.911 uC/cm2
Neglected effects:
assumed quartic coefficient b: 1.0e-05 (MV/cm)/(uC/cm2)^3
quartic shift of a from random fields: 2.25 %
lattice cutoff wave number: 9.74 1/nm
thermal rms polarization with cutoff: 14.00 uC/cm2
quartic thermal shift, absorbed in a: 52.1 %
assumed background permittivity: 6.0
longitudinal extra stiffness over a: 166.7
longitudinal correlation length: 0.1028 nm
longitudinal/transverse thermal S at q=0: 0.00596
longitudinal/transverse static G at r=0, no cutoff: 0.0772
tail comparison distance 5 xi: 6.654 nm
scalar G there: 0.0932 (uC/cm2)^2
one-component on-axis G there, transverse part: 0.6493 (uC/cm2)^2
static variance factor for finite cells: 0.8219
assumed soft-mode energy: 10.0 meV
quantum excess, zone-centre mode only: 0.265 %
all assertions hold
```
